# The Brumme–Calandra–Mauri field-effect setup: charged plate, dipole correction and barrier

A doped layer in a field-effect device carries a net charge, and the gate carries the opposite one. In the model treated here the layer is a slab in a periodic plane-wave cell, the gate is a uniformly charged plate, a dipole correction removes the fields of the periodic images, and a potential barrier keeps the electrons off the gate. This problem derives each ingredient and then the net force on the ions.

**Conventions.** Hartree atomic units are used. The slab is periodic in the plane with cell area \(A\), and \(z\) is the normal. The charge density averaged over the plane is \(\rho_s(z)=\rho_{\rm ion}(z)-n(z)\), with \(n\) the electron density and

\[
\int\rho_s\,dz=\sigma .
\]

Thus \(\sigma>0\) means hole doping and \(\sigma<0\) electron doping. The plate at \(z_p\) has charge \(-\sigma\) per area, so \(\rho(z)=\rho_s(z)-\sigma\delta(z-z_p)\) is neutral. The electrostatic potential is \(\varphi\); an electron has potential energy \(-\varphi\).

The cell is \(0\le z<L\), with the plate to the left of the slab and vacuum to its right. The barrier \(V_b(z)\) acts on electrons only and is fixed in space. It is high from the left cell edge, across the plate, up to a position \(z_b\) in the gap, and rises again just before the right edge. No slab charge lies at the cell edge.

The plane average suffices for the long-range problem. A charge component with in-plane wave vector \(G_\parallel\ne0\) has a potential decaying as \(e^{-G_\parallel|z|}\), so its coupling to periodic images is exponentially small in their separation and is neglected. The uniform plate has no such component.

## (a) What are the fields of the isolated slab and plate?

**Solution.** Since \(d^2|z-z'|/dz^2=2\delta(z-z')\), Poisson's equation \(\varphi''=-4\pi\rho\) is solved by

\[
\varphi_{\rm iso}(z)=-2\pi\int\rho(z')\,|z-z'|\,dz' .
\]

The field is

\[
\mathcal E=-\varphi_{\rm iso}'=2\pi\int\rho(z')\,{\rm sgn}(z-z')\,dz' .
\]

To the right of all charge it is \(2\pi\int\rho\,dz'=0\), and to the left it is also zero. This solution therefore describes a capacitor without an applied outer field. In the gap the plate lies to the left and the slab to the right, so

\[
\mathcal E_{\rm gap}=2\pi(-\sigma)-2\pi\sigma=-4\pi\sigma .
\]

Plate and slab contribute equally. Define the dipole per area

\[
m=\int z\rho\,dz=\int z\rho_s\,dz-\sigma z_p ,
\]

which is independent of the origin because \(\rho\) is neutral. On the far right \(\varphi_{\rm iso}=-2\pi\int\rho(z')(z-z')dz'=2\pi m\); on the far left the sign is reversed. The potential step is \(4\pi m\).

## (b) What potential does the periodic cell give to the plate?

**Solution.** A plane-wave code omits the \(\mathbf G=0\) Coulomb term. This adds a uniform background to each charged part and sets its average potential to zero. For a unit sheet at the origin the kernel \(g\) obeys \(g''=4\pi/L\) for \(0<z<L\), hence

\[
g=\frac{2\pi z^2}{L}+bz+c .
\]

Periodicity, \(g(L)=g(0)\), requires \(2\pi L+bL=0\), so \(b=-2\pi\). The slope jump at the sheet is then \(g'(0^+)-g'(L^-)=-2\pi-2\pi=-4\pi\), as a unit charge demands. Zero average requires \(2\pi L/3-\pi L+c=0\), so \(c=\pi L/3\). Because \(g\) is even,

\[
g(z)=-2\pi|z|+\frac{2\pi z^2}{L}+\frac{\pi L}{3},\qquad |z|\le L .
\]

The plate potential is \(-\sigma g(z-z_p)\). Its background density is \(+\sigma/L\) and that of the slab is \(-\sigma/L\); they cancel. The charged slab is thus compensated by a plate and not by a charge cloud filling the cell.

## (c) Which correction restores the isolated potential?

**Solution.** Any two points of the cell satisfy \(|z-z'|<L\), so the formula for \(g\) may be inserted directly:

\[
\begin{aligned}
\varphi_{\rm per}(z)&=\int\rho(z')g(z-z')dz'\\
&=\varphi_{\rm iso}(z)+\frac{2\pi}{L}\int\rho(z')(z^2-2zz'+z'^2)dz'+\frac{\pi L}{3}\int\rho\,dz' .
\end{aligned}
\]

Neutrality removes the \(z^2\) term and the last term. With \(Q=\int z^2\rho\,dz\),

\[
\varphi_{\rm iso}(z)=\varphi_{\rm per}(z)+\frac{4\pi m}{L}z-\frac{2\pi Q}{L}.
\]

The correction is a sawtooth of slope \(4\pi m/L\) that drops by \(4\pi m\) at the cell edge. Its dipole is that of slab and plate together. The constant \(Q\) term affects neither fields nor level differences, so the working potential is

\[
\varphi_c=\varphi_{\rm per}+4\pi mz/L .
\]

If electron density reached the cell edge, \(m\) would depend on where the cell was cut and the result would fail.

## (d) What are the energy and the electron potential?

**Solution.** The electrostatic energy per area is half the integral of charge times potential. The constant drops out by neutrality:

\[
\frac{E_{\rm iso}}A=\frac12\int\rho\varphi_{\rm iso}dz
=\frac12\int\rho\varphi_{\rm per}dz+\frac{2\pi m}{L}\int z\rho\,dz
=\frac{E_{\rm per}}A+\frac{2\pi m^2}{L}.
\]

Let \(\varphi_s\) be the periodic potential of the slab alone. Separating slab and plate gives

\[
\frac{E_{\rm per}}A=\frac12\int\rho_s\varphi_s\,dz-\sigma\int\rho_s\,g(z-z_p)\,dz+\frac{\pi L\sigma^2}{6}.
\]

The last term is the plate self-energy \(\tfrac12\sigma^2g(0)\). It exerts no force, but it is needed when energies from different \(L\) or \(\sigma\) are compared.

A density change \(\delta n\) changes the dipole by \(\delta m=-\int z\,\delta n\,dz\), so

\[
\delta\!\left(\frac{2\pi m^2}{L}\right)=\frac{4\pi m}{L}\delta m=-\int\frac{4\pi m z}{L}\,\delta n\,dz .
\]

The electrons feel \(-4\pi mz/L\), the full correction, although the energy contains the factor one half. An energy built from Kohn–Sham eigenvalues must therefore subtract the integral of \(n\) times this potential and add \(2\pi m^2/L\).

## (e) What do plate and dipole add to the force on one ion?

**Solution.** For \(z_I>z_p\) the plate field is

\[
\sigma g'(z_I-z_p)=-2\pi\sigma+\frac{4\pi\sigma(z_I-z_p)}L ,
\]

and the sawtooth field is \(-4\pi m/L\). An ion of charge \(Z_I\) (the valence charge, with a pseudopotential) receives the added force

\[
F_I^{\rm add}=Z_I\left[-2\pi\sigma+\frac{4\pi\sigma(z_I-z_p)}L-\frac{4\pi m}{L}\right].
\]

The usual periodic forces from electrons and other ions come on top. Writing \(m=m_s-\sigma z_p\), with \(m_s=\int z\rho_s\,dz\), gives

\[
F_I^{\rm add}=Z_I\left[-2\pi\sigma+\frac{4\pi}{L}(\sigma z_I-m_s)\right].
\]

The plate position has disappeared. By the expansion in (c), applied to the slab alone, the slab's images and background produce the spurious field \(-(4\pi/L)(\sigma z-m_s)\). The second term cancels it at the ion. What remains is the field \(-2\pi\sigma\) of a single isolated plate.

## (f) What is the sum of the forces on all ions?

**Solution.** Let the electrons be in their ground state for each ion configuration, and shift all ions by \(d\). The ground-state energy satisfies

\[
\frac1A\frac{dE}{dd}\bigg|_{d=0}=-\frac1A\sum_IF_I ,
\]

because the first-order response of the electrons does not change a stationary energy. For the same reason the derivative may be evaluated with any trial state that differs from the true one by order \(d\). The convenient choice is to shift the electrons rigidly with the ions.

The kinetic energy, the Coulomb energy within the slab, a translation-invariant exchange-correlation energy and pseudopotentials attached to the ions then stay unchanged. Two terms remain. The isolated plate has potential \(2\pi\sigma(z-z_p)\) at the slab, so its energy changes by

\[
2\pi\sigma\int\rho_s(z)\,d\,dz=2\pi\sigma^2d .
\]

The barrier energy becomes

\[
\int n(z-d)V_b(z)dz=\int n(z)V_b(z+d)dz=\int nV_b\,dz+d\int nV_b'\,dz+O(d^2).
\]

Therefore

\[
\boxed{\frac1A\sum_IF_I=-2\pi\sigma^2+f_b,\qquad f_b=-\int nV_b'\,dz .}
\]

The minus sign points to the plate for both signs of doping. On the plate side \(V_b'<0\), so \(f_b>0\): the barrier pushes the electrons, and through them the ions, away from the plate.

The value \(2\pi\sigma^2\) is thus the magnitude of the total ionic force per area when \(f_b\) is negligible. It is not the direct plate force on the bare ions, which is

\[
-2\pi\sigma\,\frac{\sum_IZ_I}{A}.
\]

The direct force on the electrons is \(+2\pi\sigma\int n\,dz\), and the two add to \(-2\pi\sigma^2\). Stationary electrons carry no net force, so they hand their share to the ions. For electron doping the positive plate even repels the bare ions, while the slab as a whole is attracted.

Maxwell stress gives the same pull. The gap field has tension \((4\pi\sigma)^2/8\pi=2\pi\sigma^2\), and there is no field on the outer side. At fixed \(\sigma\) the pull does not depend on the gap width, since the field of an infinite plate is uniform. At fixed gate voltage \(\sigma\) itself falls roughly as the inverse of the gap width, and the pull as its inverse square.

A free slab drifts towards the barrier until \(f_b=2\pi\sigma^2\). The barrier then plays the mechanical part of the gate dielectric, with no chemistry and no polarisation of its own. A real dielectric of permittivity \(\epsilon\) would reduce the field inside it, and the potential drop across it, by the factor \(\epsilon\) at the same \(\sigma\); the drops in (h) and (i) are those of an unscreened vacuum gap.

## (g) What happens without the dipole correction?

**Solution.** The energy being minimised is now \(E_{\rm iso}/A-2\pi m^2/L\). A rigid slab shift gives \(dm/dd=\sigma\), so the argument of (f) acquires the derivative \(-4\pi m\sigma/L\), and

\[
\frac1A\sum_IF_I=-2\pi\sigma^2+f_b+\frac{4\pi m\sigma}{L}.
\]

Here \(m\) and \(f_b\) belong to the uncorrected solution. With \(m=\sigma D\), where \(D\) is the distance from the plate to the centroid of the net slab charge, the electrostatic part is \(-2\pi\sigma^2(1-2D/L)\). It vanishes at \(D=L/2\), where the slab is pulled equally by the plate and by the plate's periodic image.

The charge distribution is wrong too. The outer vacuum now has the field \(4\pi m/L\). For a slab that screens its interior, Gauss's law puts the charge \(m/L\) on the outer face, a fraction \(D/L\) of the doping that should be on the gate side.

## (h) When is the barrier indispensable?

**Solution.** In the gap the electron potential energy \(-\varphi\) has slope \(\mathcal E_{\rm gap}=-4\pi\sigma\). For hole doping it rises towards the plate and confines the electrons. For electron doping it falls towards the plate by \(4\pi|\sigma|\) per unit length.

By (a), the vacuum level behind the plate then lies \(4\pi|m|\) below the outer one. Let \(W\) be the outer vacuum level minus the Fermi level \(E_F\). If \(4\pi|m|>W\), an isolated system has empty states below \(E_F\) behind the plate. In a finite cell their confinement energy must also fit below \(E_F\). Moving a small charge into such a state lowers the energy to first order, so the charged slab is not the ground state. The barrier must lift all these states above \(E_F\).

A barrier placed too far away does not protect the doping. Electrons then leave the slab and gather against the barrier. At a finite gap width part of the extra charge \(\sigma<0\) may stay behind, because slab and layer share one Fermi level and this can require a potential difference across the gap between them. Consider the limit of a very wide gap, in which the whole extra charge has moved to the barrier. Plate and layer then form a closed capacitor, and the neutral slab beyond it feels no field. The barrier holds the layer with \(f_b=2\pi\sigma^2\), and the ionic forces sum to zero. A vanishing force sum is therefore no proof that the slab is doped; the density must be inspected.

## (i) How large are these forces in a model slab?

Take three ion sheets at 26, 30 and 34 bohr, each with charge \(0.04\,e/\text{bohr}^2\) and a Gaussian profile of standard deviation 1 bohr. The cell has \(L=64\) bohr, the plate is at 8 bohr, and \(|\sigma|=0.001\,e/\text{bohr}^2\), or \(3.57\times10^{13}\,e/\text{cm}^2\). This is a strong doping: the gap field \(4\pi|\sigma|\) is 6.5 V/nm, and inside SiO₂ (permittivity 3.9) the same charge would need 1.7 V/nm, above its breakdown field of roughly 1 V/nm. The barrier has height 1 Ha and error-function steps of width parameter 1 bohr, one at \(z_b\) and one 3 bohr before the right edge.

**Solution.** The electrons are free in the plane. Along \(z\) they obey

\[
\left[-\frac12\frac{d^2}{dz^2}-\varphi_c-\left(\frac{3n}{\pi}\right)^{1/3}+V_b\right]\psi_i=\varepsilon_i\psi_i ,
\]

with exchange in the local-density approximation. Correlation and the atomic structure within the sheets are left out. Counting both spins, a subband has \(2\cdot2\pi k\,dk/(2\pi)^2=d\varepsilon/\pi\) states per area, so

\[
n=\sum_{\varepsilon_i<E_F}\frac{E_F-\varepsilon_i}{\pi}|\psi_i|^2 .
\]

The equations were solved self-consistently in a Fourier basis with grid step 0.4 bohr. Forces below are per area.

*Hole doping, barrier far away* (\(z_b=10\) bohr). The expected pull is

\[
2\pi(0.001)^2=6.283\times10^{-6}\ \text{Ha/bohr}^3=0.185\ \text{GPa}.
\]

The computed forces on the three sheets, in \(10^{-6}\) Ha/bohr³, are

\[
-165.505-1.191+160.413=-6.283 .
\]

The barrier force is about \(3\times10^{-11}\) Ha/bohr³, so the whole sum is the pull of the plate. The outer sheets are pushed outwards because their spacing was not relaxed. These internal forces are some 26 times the pull and nearly cancel in the sum.

The direct plate force on the ions is \(-2\pi(0.001)(0.12)=-753.98\times10^{-6}\) Ha/bohr³, 120 times the net pull. The electrons, \(0.119\) per bohr², receive \(+747.70\times10^{-6}\) Ha/bohr³, which leaves \(-6.28\times10^{-6}\).

The dipole is \(m=0.01503\,e/\text{bohr}\). The net charge is thus centred \(0.01503/0.001=15.0\) bohr from the plate, at 23.0 bohr, on the gate side of the first sheet. Lengthening the cell to 80 bohr, or moving the plate to 5 bohr, leaves the force sum unchanged to the digits given.

*No dipole correction.* The dipole becomes \(0.01922\,e/\text{bohr}\), so \(D=19.2\) bohr and

\[
-6.283\times10^{-6}\left(1-\frac{2\times19.22}{64}\right)=-2.51\times10^{-6}\ \text{Ha/bohr}^3 ,
\]

which is also the computed sum. The pull is 60 % too small, and by (g) about 30 % of the doping charge sits on the wrong face.

*Balance.* With the sheet spacings and hole doping kept, a root search in \(z_b\) finds \(f_b=2\pi\sigma^2\) at \(z_b=18.70\) bohr, 7.3 bohr from the first sheet. The ionic forces then sum to zero within numerical error. Shifting the slab by 0.1 bohr raises the energy by \(4.12\times10^{-8}\) Ha/bohr² towards the plate and by \(3.80\times10^{-8}\) Ha/bohr² away from it, so the balance is stable against rigid shifts.

The stiffness follows from the decay of the electron tail. If \(f_b=2\pi\sigma^2e^{-\kappa d}\) near balance, integrating the net force gives an energy rise

\[
2\pi\sigma^2\left(\frac{\kappa d^2}{2}-\frac{\kappa^2d^3}{6}\right)
\]

to third order. The mean of the two rises, \(3.96\times10^{-8}\), gives \(\kappa=1.26\) bohr⁻¹. The cubic term then predicts a difference of \(3.3\times10^{-9}\) Ha/bohr² between them; the computed difference is \(3.2\times10^{-9}\).

*Electron doping* (\(z_b=18\) bohr). The barrier force is \(9.087\times10^{-6}\) Ha/bohr³, and

\[
-6.283\times10^{-6}+9.087\times10^{-6}=2.804\times10^{-6}\ \text{Ha/bohr}^3
\]

agrees with the computed ionic sum. The slab is pushed away from the plate, although its barrier is farther off than in the balanced hole case. This accords with (h): the potential energy falls towards the plate and draws the electron tail to the barrier.

The outer work function is \(W=0.102\) Ha. Taking the 15.0 bohr of the hole case as a rough charge separation, the level behind the plate lies \(4\pi(0.001)(15.0)=0.19\) Ha below the outer vacuum, hence some 0.09 Ha below \(E_F\). When the barrier is removed from the converged potential, with the density held fixed, the lowest gate-side state lies 0.066 Ha below \(E_F\), with 99 % of its weight at \(z<18\) bohr. Confinement between the cell edge and the gap field has raised it above the bottom of the well, but not above the Fermi level. Its energy therefore depends on the room the cell leaves behind the plate, and more room lowers it. At this doping and plate distance the slab would lose electrons to the gate region without the barrier.
